# Temperature fluctuations of a 20 nm silicon cube in a heat bath: test program

```python
# Result under test: a body of heat capacity C in weak contact with a bath at T
# has energy variance k T^2 C, hence an rms temperature spread sqrt(k T^2 / C),
# when its temperature is read from its energy through the mean-energy curve.
# For a 20 nm silicon cube at 300 K this is about 0.3 K.
# k: Boltzmann constant; G: thermal conductance to the bath; tau = C/G.
# "quantum" is an oscillator energy step. SI units are used internally.
# Material parameters are rough typical values, not precise measurements.
import numpy as np
from scipy.constants import k, e
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammaln

T = 300.0
edge = 20e-9
volume = edge**3
c_bulk = 1.7e6
lattice_constant = 0.543e-9
atom_density = 8 / lattice_constant**3
atoms = atom_density * volume
C = c_bulk * volume
rms_energy = np.sqrt(k * T**2 * C)
rms_temperature = np.sqrt(k * T**2 / C)
assert 0.25 < rms_temperature < 0.35


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# Energy variance of an irregular spectrum against the slope of mean energy.
levels = np.random.default_rng(4).uniform(0, 0.2 * e, 200)


def spectrum_moments(temperature):
    weight = np.exp(-levels / (k * temperature))
    weight /= weight.sum()
    mean = weight @ levels
    return mean, weight @ (levels - mean)**2


step = 0.02
slope = (spectrum_moments(T + step)[0]
         - spectrum_moments(T - step)[0]) / (2 * step)
assert close(spectrum_moments(T)[1], k * T**2 * slope, 1e-6)

# Heat capacity of one oscillator from an explicit sum over its levels.
quantum = 0.040 * e


def oscillator_energy(temperature):
    n = np.arange(400)
    weight = np.exp(-n * quantum / (k * temperature))
    return quantum * (weight @ n) / weight.sum()


C_mode = (oscillator_energy(T + step)
          - oscillator_energy(T - step)) / (2 * step)
half_x = quantum / (2 * k * T)
assert close(C_mode, k * (half_x / np.sinh(half_x))**2, 1e-6)


# Temperature spread from the exact energy distribution of an Einstein solid.
def einstein_spread(modes):
    occupation = 1 / np.expm1(quantum / (k * T))
    mean = modes * occupation
    sd = np.sqrt(mean * (1 + occupation))
    q = np.arange(max(0, int(mean - 14 * sd)), int(mean + 14 * sd) + 40)
    log_states = gammaln(q + modes) - gammaln(q + 1) - gammaln(modes)
    log_weight = log_states - q * quantum / (k * T)
    weight = np.exp(log_weight - log_weight.max())
    weight /= weight.sum()
    with np.errstate(divide="ignore"):
        from_energy = quantum / k / np.log1p(modes / q)
    from_entropy = quantum / k / np.gradient(log_states)
    spreads = []
    for reading in (from_energy, from_entropy):
        average = weight @ reading
        spreads.append(np.sqrt(weight @ (reading - average)**2))
    return spreads


modes = 3 * int(round(atoms))
spread_energy, spread_entropy = einstein_spread(modes)
spread_formula = np.sqrt(k * T**2 / (modes * C_mode))
assert close(spread_energy, spread_formula, 1e-5)
assert close(spread_entropy, spread_formula, 1e-5)
deviation = {}
for count in (100, 1000):
    leading = np.sqrt(k * T**2 / (count * C_mode))
    deviation[count] = einstein_spread(count)[0] / leading - 1
assert 7 < deviation[100] / deviation[1000] < 14


# Simple cubic scalar lattice with free, clamped or periodic faces.
def squared_sines(n, faces):
    if faces == "free":
        angle = np.pi * np.arange(n) / (2 * n)
    elif faces == "clamped":
        angle = np.pi * np.arange(1, n + 1) / (2 * (n + 1))
    else:
        angle = np.pi * np.arange(n) / n
    return np.sin(angle)**2


def squared_frequencies(n, faces):
    s = squared_sines(n, faces)
    return (s[:, None, None] + s[None, :, None] + s[None, None, :]) / 3


for faces in ("free", "clamped", "periodic"):
    n = 5
    chain = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    if faces == "free":
        chain[0, 0] = chain[-1, -1] = 1
    if faces == "periodic":
        chain[0, -1] = chain[-1, 0] = -1
    one = np.eye(n)
    springs = (np.kron(np.kron(chain, one), one)
               + np.kron(np.kron(one, chain), one)
               + np.kron(np.kron(one, one), chain))
    direct = np.linalg.eigvalsh(springs) / 12
    formula = np.sort(squared_frequencies(n, faces).ravel())
    assert np.allclose(direct, formula, atol=1e-12)

top_phonon = 0.060 * e
side = int(round(atoms**(1 / 3)))


def lattice_c(temperature, faces):
    w2 = squared_frequencies(side, faces).ravel()
    w2 = w2[w2 > 1e-14]  # rigid translation stores no vibrational energy
    half = top_phonon * np.sqrt(w2) / (2 * k * temperature)
    per_atom = 3 * k * np.sum((half / np.sinh(half))**2) / side**3
    return per_atom * atom_density


c_model = lattice_c(T, "periodic")
free_change = lattice_c(T, "free") / c_model - 1
clamped_change = lattice_c(T, "clamped") / c_model - 1
assert close(c_model, c_bulk, 0.05)
assert abs(free_change) < 0.01 and abs(clamped_change) < 0.01
classical_floor = T / np.sqrt(3 * atoms)
assert classical_floor < rms_temperature
hot = 400.0
C_hot = C * lattice_c(hot, "periodic") / c_model
rms_hot = np.sqrt(k * hot**2 / C_hot)


# Exchange of single quanta with a bath, with optional heating packets.
def exchange(count, rate, temperature, packet=1, packet_rate=0.0):
    q = np.arange(200)
    occupation = 1 / np.expm1(quantum / (k * temperature))
    up = rate * occupation * (q + count)
    down = rate * (occupation + 1) * q
    R = np.zeros((q.size, q.size))
    R[q[1:], q[:-1]] += up[:-1]
    R[q[:-1], q[1:]] += down[1:]
    R[q[packet:], q[:-packet]] += packet_rate
    R -= np.diag(R.sum(axis=0))
    return q, R


def stationary(R):
    A = R.copy()
    A[-1] = 1
    right = np.zeros(len(R))
    right[-1] = 1
    return np.linalg.solve(A, right)


count, rate = 6, 0.7
q, R = exchange(count, rate, T)
p = stationary(R)
mean_q = p @ q
variance_q = p @ (q - mean_q)**2
equilibrium_q = k * T**2 * count * C_mode / quantum**2
assert close(variance_q, equilibrium_q, 1e-6)
power_hot = quantum * (q @ (exchange(count, rate, T + step)[1] @ p))
power_cold = quantum * (q @ (exchange(count, rate, T - step)[1] @ p))
G_small = (power_hot - power_cold) / (2 * step)
tau_small = count * C_mode / G_small


def averaging_factor(ratio):  # ratio = tau / averaging time
    return 2 * ratio * (1 - ratio * (1 - np.exp(-1 / ratio)))


window = 5.0
times = np.linspace(0, window, 401)
advance = expm(R * (times[1] - times[0]))
state = (q - mean_q) * p
correlation = []
for _ in times:
    correlation.append(q @ state)
    state = advance @ state
averaged = 2 / window**2 * simpson(
    (window - times) * np.array(correlation), x=times)
assert close(averaged, variance_q * averaging_factor(tau_small / window), 1e-5)

# Packet heating: stationary variance against the linear-noise formula.
packet, packet_rate = 10, 0.2
q, R = exchange(count, rate, T, packet, packet_rate)
p = stationary(R)
driven_variance = p @ (q - p @ q)**2
added_mean = packet_rate * packet * tau_small
bath_step = quantum / np.tanh(half_x)
added_formula = added_mean * (packet + bath_step / quantum) / 2
assert close(driven_variance, equilibrium_q + added_formula, 1e-5)


# Constant-pressure minus constant-volume heat capacity in an expanding solid.
def free_energy(t, v):
    return 10 * (v - 1)**2 + t * np.log(2 * np.sinh(v**-1.5 / (2 * t)))


def zero_pressure_volume(t):
    h = 1e-4
    return brentq(lambda v: free_energy(t, v + h) - free_energy(t, v - h),
                  0.8, 1.5, xtol=1e-13)


def entropy(t, v):
    h = 1e-3
    return -(free_energy(t + h, v) - free_energy(t - h, v)) / (2 * h)


h = 0.01
v0, v_plus, v_minus = [zero_pressure_volume(t) for t in (1, 1 + h, 1 - h)]
cp = (entropy(1 + h, v_plus) - entropy(1 - h, v_minus)) / (2 * h)
cv = (entropy(1 + h, v0) - entropy(1 - h, v0)) / (2 * h)
expansion = (v_plus - v_minus) / (2 * h * v0)
d = 1e-3
bulk = v0 * (free_energy(1, v0 + d) - 2 * free_energy(1, v0)
             + free_energy(1, v0 - d)) / d**2
assert close(cp - cv, expansion**2 * bulk * v0, 1e-3)
linear_expansion, bulk_modulus = 3e-6, 1e11
cp_share = (3 * linear_expansion)**2 * bulk_modulus * T / c_bulk

# Surroundings and operating conditions of the example.
interface_h, oxide_k, oxide_c = 1e8, 1.4, 1.6e6
radius = (3 * volume / (4 * np.pi))**(1 / 3)
G_interface = interface_h * 6 * edge**2
G_oxide = 4 * np.pi * oxide_k * radius
resistance = quad(lambda s: 1 / (4 * np.pi * oxide_k * s**2 * radius),
                  1, np.inf)[0]
# Here s is radial distance divided by the sphere radius.
assert close(G_oxide, 1 / resistance, 1e-8)
G = 1 / (1 / G_interface + 1 / G_oxide)
tau = C / G
phonon_speed = 3e3
crossing_time = edge / phonon_speed
oxide_time = radius**2 * oxide_c / oxide_k
average_time = 1e-6
rms_averaged = rms_temperature * np.sqrt(averaging_factor(tau / average_time))
carrier_density = 1e26
carriers = carrier_density * volume
carrier_share = 1.5 * k * carriers / C
power, voltage = 5e-6, 0.7
rise = power / G
rms_packet = np.sqrt(rise * (voltage * e + bath_step) / (2 * C))
rms_driven = np.hypot(rms_temperature, rms_packet)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Cube edge", edge * 1e9, "nm")
show("Bath temperature", T, "K")
show("Rough bulk heat capacity", c_bulk / 1e6, "MJ/(m^3 K)")
show("Rough lattice constant", lattice_constant * 1e9, "nm")
show("Atoms in cube", atoms)
show("Cube volume", volume, "m^3")
show("Cube heat capacity", C, "J/K")
show("Cube heat capacity over k", C / k)
show("Rms energy fluctuation", rms_energy / e, "eV")
show("RMS TEMPERATURE FLUCTUATION", rms_temperature, "K")
show("Relative rms fluctuation", 100 * rms_temperature / T, "%")
show("Einstein quantum", quantum / e * 1e3, "meV")
show("Einstein oscillators in cube", modes)
show("Einstein exact spread, energy scale", spread_energy, "K", 6)
show("Einstein exact spread, entropy scale", spread_entropy, "K", 6)
show("Einstein leading formula", spread_formula, "K", 6)
show("Formula error, 100 oscillators", 100 * deviation[100], "%")
show("Formula error, 1000 oscillators", 100 * deviation[1000], "%")
show("Rough top phonon energy", top_phonon / e * 1e3, "meV")
show("Lattice sites per edge", side)
show("Lattice-model heat capacity", c_model / 1e6, "MJ/(m^3 K)")
show("Free-face change of C", 100 * free_change, "%")
show("Clamped-face change of C", 100 * clamped_change, "%")
show("Harmonic lower bound on rms", classical_floor, "K")
show("Rough linear expansion", linear_expansion, "1/K")
show("Rough bulk modulus", bulk_modulus / 1e9, "GPa")
show("Cp minus Cv share", 100 * cp_share, "%")
show("Carrier density", carrier_density / 1e6, "cm^-3")
show("Carriers in cube", carriers)
show("Upper carrier share of C", 100 * carrier_share, "%")
show("Hot operating temperature", hot, "K")
show("Rms fluctuation when hot", rms_hot, "K")
show("Rough interface conductance", interface_h / 1e6, "MW/(m^2 K)")
show("Rough oxide conductivity", oxide_k, "W/(m K)")
show("Rough oxide heat capacity", oxide_c / 1e6, "MJ/(m^3 K)")
show("Equivalent sphere radius", radius * 1e9, "nm")
show("Interface conductance of cube", G_interface * 1e6, "uW/K")
show("Oxide spreading conductance", G_oxide * 1e6, "uW/K")
show("Total conductance", G * 1e6, "uW/K")
show("Cube relaxation time", tau * 1e12, "ps")
show("Rough phonon speed", phonon_speed / 1e3, "km/s")
show("Internal crossing time", crossing_time * 1e12, "ps")
show("Oxide diffusion time", oxide_time * 1e12, "ps")
show("Thermometer averaging time", average_time * 1e6, "us")
show("Rms after averaging", rms_averaged * 1e3, "mK")
show("Heating power", power * 1e6, "uW")
show("Carrier voltage drop", voltage, "V")
show("Mean self-heating", rise, "K")
show("Bath exchange energy w", bath_step / e * 1e3, "meV")
show("Added rms from powered operation", rms_packet, "K")
show("Total rms in powered estimate", rms_driven, "K")
print("every check passed")
```

Running it gives:

```
Cube edge: 20 nm
Bath temperature: 300 K
Rough bulk heat capacity: 1.7 MJ/(m^3 K)
Rough lattice constant: 0.543 nm
Atoms in cube: 4e+05
Cube volume: 8e-24 m^3
Cube heat capacity: 1.36e-17 J/K
Cube heat capacity over k: 9.85e+05
Rms energy fluctuation: 25.7 eV
RMS TEMPERATURE FLUCTUATION: 0.302 K
Relative rms fluctuation: 0.101 %
Einstein quantum: 40 meV
Einstein oscillators in cube: 1.2e+06
Einstein exact spread, energy scale: 0.302106 K
Einstein exact spread, entropy scale: 0.302106 K
Einstein leading formula: 0.302106 K
Formula error, 100 oscillators: 0.374 %
Formula error, 1000 oscillators: 0.0353 %
Rough top phonon energy: 60 meV
Lattice sites per edge: 74
Lattice-model heat capacity: 1.67 MJ/(m^3 K)
Free-face change of C: 0.291 %
Clamped-face change of C: -0.00592 %
Harmonic lower bound on rms: 0.274 K
Rough linear expansion: 3e-06 1/K
Rough bulk modulus: 100 GPa
Cp minus Cv share: 0.143 %
Carrier density: 1e+20 cm^-3
Carriers in cube: 800
Upper carrier share of C: 0.122 %
Hot operating temperature: 400 K
Rms fluctuation when hot: 0.385 K
Rough interface conductance: 100 MW/(m^2 K)
Rough oxide conductivity: 1.4 W/(m K)
Rough oxide heat capacity: 1.6 MJ/(m^3 K)
Equivalent sphere radius: 12.4 nm
Interface conductance of cube: 0.24 uW/K
Oxide spreading conductance: 0.218 uW/K
Total conductance: 0.114 uW/K
Cube relaxation time: 119 ps
Rough phonon speed: 3 km/s
Internal crossing time: 6.67 ps
Oxide diffusion time: 176 ps
Thermometer averaging time: 1 us
Rms after averaging: 4.66 mK
Heating power: 5 uW
Carrier voltage drop: 0.7 V
Mean self-heating: 43.7 K
Bath exchange energy w: 61.6 meV
Added rms from powered operation: 0.443 K
Total rms in powered estimate: 0.536 K
every check passed
```
